# Nested dissection costs from separator sizes in two and three dimensions: verification in Python

```python
"""Nested dissection of a grid with K-1 points per axis (K a power of two).

Result under test, with n = (K-1)**d and a compact stencil:
  d=2: fill ~ (31/8) n log2(n),  work ~ (415/42) n**(3/2)
  d=3: fill ~ (51/4) n**(4/3),   work ~ c n**2, with c bounded
fill = nonzeros of L including its diagonal, in A = L D L^T
work = multiply-subtract pairs in the lower triangle of the updates
eta  = number of subdiagonal nonzeros in one column of L
A separator has s points; its box has b later-numbered shell points.
"""
from collections import Counter
from fractions import Fraction
from itertools import product
from math import comb, log, log2, prod
import numpy as np


def dissection_order(low, high, axis=0):
    """Grid points in elimination order: two halves, then separator."""
    if any(a > b for a, b in zip(low, high)):
        return []
    middle = (low[axis] + high[axis]) // 2
    left_high, right_low = list(high), list(low)
    left_high[axis], right_low[axis] = middle - 1, middle + 1
    following = (axis + 1) % len(low)
    ranges = [range(a, b + 1) for a, b in zip(low, high)]
    ranges[axis] = [middle]
    return (dissection_order(low, left_high, following)
            + dissection_order(right_low, high, following)
            + list(product(*ranges)))


def stencil(d, compact=True):
    return [v for v in product((-1, 0, 1), repeat=d)
            if any(v) and (compact or sum(map(abs, v)) == 1)]


def totals(column_counts):
    return (sum(e + 1 for e in column_counts),
            sum(e * (e + 1) // 2 for e in column_counts))


def eliminate_graph(points, offsets):
    """Column counts from elimination on the graph, using bit sets."""
    position = {p: i for i, p in enumerate(points)}
    inherited = [0] * len(points)
    counts = []
    for j, p in enumerate(points):
        later = inherited[j]
        inherited[j] = 0
        for v in offsets:
            i = position.get(tuple(a + b for a, b in zip(p, v)), -1)
            if i > j:
                later |= 1 << i
        counts.append(later.bit_count())
        if later:
            lowest = later & -later
            inherited[lowest.bit_length() - 1] |= later ^ lowest
    return totals(counts)


def factor_numerically(points, offsets, seed):
    """Dense LDL^T of a disordered H-z; returns counts and residual."""
    n, d = len(points), len(points[0])
    position = {p: i for i, p in enumerate(points)}
    rng = np.random.default_rng(seed)
    matrix = np.zeros((n, n), complex)
    for j, p in enumerate(points):
        matrix[j, j] = 2 * d + rng.uniform(-1, 1) - (3.0 + 0.5j)
        for v in offsets:
            i = position.get(tuple(a + b for a, b in zip(p, v)))
            if i is not None:
                matrix[i, j] = -1.0 / sum(a * a for a in v)
    rest, lower = matrix.copy(), np.eye(n, dtype=complex)
    pivots, counts = np.zeros(n, complex), []
    for j in range(n):
        pivots[j] = rest[j, j]
        column = rest[j + 1:, j] / pivots[j]
        lower[j + 1:, j] = column
        counts.append(int(np.count_nonzero(column)))
        rest[j + 1:, j + 1:] -= np.outer(column, rest[j, j + 1:])
    error = np.max(np.abs((lower * pivots) @ lower.T - matrix))
    return totals(counts), error


def round_costs(d, K, faces=0):
    """Separator count per round of d bisections: list of (fill, work).

    faces = number of active (later-numbered) domain faces per axis.
    """
    boxes = Counter({((K - 1,) * d, (faces,) * d): 1})
    result = []
    while boxes:
        fill = work = 0
        for axis in range(d):
            children = Counter()
            for (lengths, active), number in boxes.items():
                volume = prod(lengths)
                b = prod(x + a for x, a in zip(lengths, active)) - volume
                s = volume // lengths[axis]
                fill += number * (s * (s + 1) // 2 + s * b)
                work += number * (comb(b + s + 1, 3) - comb(b + 1, 3))
                half = (lengths[axis] - 1) // 2
                if half:
                    size = lengths[:axis] + (half,) + lengths[axis + 1:]
                    old = active[axis]
                    for new in {0: (1, 1), 1: (1, 2), 2: (2, 2)}[old]:
                        mark = active[:axis] + (new,) + active[axis + 1:]
                        children[size, mark] += number
            boxes = children
        result.append((fill, work))
    return result


def separator_total(d, K, faces=0):
    return tuple(map(sum, zip(*round_costs(d, K, faces))))


def interior_coefficients(d):
    """Leading fill and work of one round in an interior unit box."""
    lengths, number = [Fraction(1)] * d, 1
    fill = work = Fraction(0)
    for axis in range(d):
        volume = prod(lengths)
        s = volume / lengths[axis]
        b = 2 * sum(volume / x for x in lengths)
        fill += number * (s * s / 2 + s * b)
        work += number * ((s + b)**3 - b**3) / 6
        lengths[axis] /= 2
        number *= 2
    return fill, work


def square_round_work(p, q):
    """Leading work of one round, unit square with p x- and q y-faces."""
    def front(s, b):
        return ((b + s)**3 - b**3) / Fraction(6)
    half = Fraction(1, 2)
    halves = {0: (1, 1), 1: (1, 2), 2: (2, 2)}[p]
    return front(1, p + q) + sum(front(half, a + q * half) for a in halves)


# Actual matrix factors against the separator count.
print("Numerical LDL^T: d, K, n, fill, work, max residual")
for d, K in ((2, 16), (3, 8)):
    points = dissection_order([1] * d, [K - 1] * d)
    counted, error = factor_numerically(points, stencil(d), 7 + d)
    assert counted == separator_total(d, K)
    assert error < 1e-10
    print(f"  {d} {K} {len(points)} {counted[0]} {counted[1]} {error:.1e}")

# Graph elimination on larger grids, for both kinds of stencil.
print("Graph elimination: d, K, fill, work; nearest/compact ratios")
for d, sizes in ((2, (32, 128)), (3, (8, 32))):
    ratios = []
    for K in sizes:
        points = dissection_order([1] * d, [K - 1] * d)
        compact = eliminate_graph(points, stencil(d))
        nearest = eliminate_graph(points, stencil(d, False))
        assert compact == separator_total(d, K)
        ratios.append([a / b for a, b in zip(nearest, compact)])
        assert max(ratios[-1]) <= 1
        print(f"  {d} {K} {compact[0]} {compact[1]};"
              f" fill {ratios[-1][0]:.3f}, work {ratios[-1][1]:.3f}")
    assert all(b > a for a, b in zip(*ratios))


def band_estimate(d, K):
    width = sum((K - 1)**a for a in range(d))
    n = (K - 1)**d
    return n * (width + 1), n * width * (width + 1) // 2


for d, K in ((2, 64), (3, 16)):
    rows = list(product(range(1, K), repeat=d))
    actual = eliminate_graph(rows, stencil(d))
    for a, b in zip(actual, band_estimate(d, K)):
        assert 1 - 3 / K < a / b <= 1  # thinner at band ends and grid edges

# Interior boxes: coefficients and geometric sums over rounds.
big = 2**20
interior = {d: interior_coefficients(d) for d in (2, 3)}
work_bound = {}
for d in (2, 3):
    fill_c, work_c = interior[d]
    first = round_costs(d, big, 2)[0]
    assert abs(first[0] / big**(2 * d - 2) - fill_c) < 2e-3
    assert abs(first[1] / big**(3 * d - 3) - work_c) < 2e-3
    work_bound[d] = work_c / (1 - Fraction(2)**(3 - 2 * d))
    total = separator_total(d, big, 2)[1] / big**(3 * d - 3)
    assert abs(total - work_bound[d]) < 2e-3
    print(f"Interior round d={d}: fill {fill_c} = {float(fill_c):.4f},"
          f" work {work_c} = {float(work_c):.4f}")
    print(f"  work bound, all rounds: {work_bound[d]}"
          f" = {float(work_bound[d]):.4f}")
for K in (2, 16, 256):
    assert round_costs(2, K, 2)[0][0] == Fraction(31, 4) * K**2 - 11 * K

# Whole domain: missing outer faces and the two-dimensional work classes.
w = {(p, q): square_round_work(p, q)
     for p, q in ((0, 0), (1, 1), (1, 2), (2, 1), (2, 2))}
W22 = 2 * w[2, 2]
W12 = (w[1, 2] + W22 / 4) / Fraction(3, 4)
W21 = (w[2, 1] + W22 / 4) / Fraction(3, 4)
W11 = (w[1, 1] + (W12 + W21 + W22) / 8) / Fraction(7, 8)
W00 = w[0, 0] + W11 / 2
fill2, work2 = separator_total(2, big)
fill3, work3 = separator_total(3, big)
offset2 = fill2 / big**2 - 31 / 4 * log2(big)
limit3 = 2 * interior[3][0] - 6 * Fraction(7, 4) * Fraction(4, 3)
assert abs(offset2 + 23) < 2e-3
assert abs(fill3 / big**4 - limit3) < 2e-3 and limit3 == Fraction(51, 4)
assert abs(work2 / big**3 - W00) < 2e-3 and W00 == Fraction(415, 42)
assert 1 / 6 < work3 / big**6 < work_bound[3]
print("One-round work w00,w11,w12,w21,w22:",
      ", ".join(str(x) for x in w.values()))
print(f"Summed work W11={W11}, W12={W12}, W21={W21}, W22={W22}")
print(f"  W00={W00} = {float(W00):.5f}")
print(f"Exact count at K={big}:")
print(f"  2D fill/K^2 - (31/4)log2 K = {offset2:.4f}")
print(f"  2D work/K^3 = {work2 / big**3:.5f}")
print(f"  3D fill/K^4 = {fill3 / big**4:.5f}")
print(f"  3D work/K^6 = {work3 / big**6:.5f}")

# Contributions of successive rounds, largest boxes first.
for d in (2, 3):
    rounds = round_costs(d, big)[:6]
    fills = [r[0] / big**(2 * d - 2) for r in rounds]
    works = [r[1] / big**(3 * d - 3) for r in rounds]
    for j, value in enumerate(fills):
        expected = (7.75 - 6 / 2**j if d == 2
                    else 13.375 / 2**j - 10.5 / 4**j)
        assert abs(value - expected) < 2e-3
    print(f"{d}D fill/K^{2*d-2}, rounds 0-5:",
          " ".join(f"{x:.4f}" for x in fills))
    print(f"{d}D work/K^{3*d-3}, rounds 0-5:",
          " ".join(f"{x:.4f}" for x in works))

# Worked example.
bytes_per_entry, rate = 16, 1e10
print(f"Example: {bytes_per_entry} bytes/entry, {rate:.0e} pairs/s")
for d, K in ((2, 1024), (3, 128)):
    n = (K - 1)**d
    nested, band = separator_total(d, K), band_estimate(d, K)
    print(f"{d}D grid: K={K}, n={n}")
    for name, (fill, work) in (("nested", nested), ("band", band)):
        print(f"  {name}: fill {fill:.4e}, memory"
              f" {fill * bytes_per_entry / 1e9:.3f} GB")
        print(f"    work {work:.4e} pairs, time {work / rate:.3f} s")
    print(f"  band/nested: fill {band[0] / nested[0]:.2f},"
          f" work {band[1] / nested[1]:.2f}")
    doubled = separator_total(d, 2 * K)
    growth = log((2 * K - 1)**d / n)
    exponents = [log(b / a) / growth for a, b in zip(nested, doubled)]
    print(f"  local exponents in n, K to 2K: fill {exponents[0]:.4f},"
          f" work {exponents[1]:.4f}")
    if d == 2:
        leading = K**2 * (31 / 4 * log2(K) - 23)
    else:
        leading = 51 / 4 * K**4
    print(f"  asymptotic fill / exact fill = {leading / nested[0]:.4f}")

print("all assertions hold")
```

Running it gives:

```
Numerical LDL^T: d, K, n, fill, work, max residual
  2 16 225 2778 18774 2.0e-15
  3 8 343 12033 252674 8.1e-15
Graph elimination: d, K, fill, work; nearest/compact ratios
  2 32 17666 210646; fill 0.837, work 0.795
  2 128 518578 18073734; fill 0.878, work 0.908
  3 8 12033 252674; fill 0.745, work 0.645
  3 32 8376197 2754236950; fill 0.855, work 0.860
Interior round d=2: fill 31/4 = 7.7500, work 371/24 = 15.4583
  work bound, all rounds: 371/12 = 30.9167
Interior round d=3: fill 107/8 = 13.3750, work 1077/32 = 33.6562
  work bound, all rounds: 1077/28 = 38.4643
One-round work w00,w11,w12,w21,w22: 23/24, 35/6, 121/12, 239/24, 371/24
Summed work W11=1499/84, W12=95/4, W21=283/12, W22=371/12
  W00=415/42 = 9.88095
Exact count at K=1048576:
  2D fill/K^2 - (31/4)log2 K = -22.9999
  2D work/K^3 = 9.88049
  3D fill/K^4 = 12.74930
  3D work/K^6 = 3.48482
2D fill/K^2, rounds 0-5: 1.7500 4.7500 6.2500 6.9999 7.3748 7.5622
2D work/K^3, rounds 0-5: 0.9583 2.9167 2.5833 1.6022 0.8824 0.4620
3D fill/K^4, rounds 0-5: 2.8750 4.0625 2.6875 1.5078 0.7949 0.4077
3D work/K^6, rounds 0-5: 1.5937 1.4883 0.3406 0.0537 0.0074 0.0010
Example: 16 bytes/entry, 1e+10 pairs/s
2D grid: K=1024, n=1046529
  nested: fill 5.7204e+07, memory 0.915 GB
    work 1.0361e+10 pairs, time 1.036 s
  band: fill 1.0727e+09, memory 17.163 GB
    work 5.4922e+11 pairs, time 54.922 s
  band/nested: fill 18.75, work 53.01
  local exponents in n, K to 2K: fill 1.0947, work 1.5066
  asymptotic fill / exact fill = 0.9990
3D grid: K=128, n=2048383
  nested: fill 2.9401e+09, memory 47.042 GB
    work 1.4203e+13 pairs, time 1420.321 s
  band: fill 3.3303e+10, memory 532.842 GB
    work 2.7070e+14 pairs, time 27070.027 s
  band/nested: fill 11.33, work 19.06
  local exponents in n, K to 2K: fill 1.3574, work 2.0069
  asymptotic fill / exact fill = 1.1641
all assertions hold
```
